# Equilibrium potential: uniqueness and bounds from the doping

The equilibrium potential of a doped semiconductor is the unique minimiser of a convex functional. With ohmic or insulating boundaries it lies between the neutral potentials of the lowest and the highest net doping. Both facts follow from the premises below.

## Premises and conventions

- The semiconductor fills a bounded, connected region $\Omega$ with Lipschitz boundary. Temperature $T$, permittivity $\varepsilon$ (the full one, including the vacuum factor) and intrinsic density $n_i$ are positive constants.
- The net doping $C=N_D-N_A$ is fully ionised and bounded, $C_{\min}\le C\le C_{\max}$. Jumps are allowed.
- The Fermi level is flat and the carriers obey Boltzmann statistics. With $q>0$ the elementary charge and $\psi$ the potential, measured from the value at which both carrier densities equal $n_i$,

$$u=\frac{q\psi}{kT},\qquad n=n_i e^{u},\qquad p=n_i e^{-u}.$$

- An ohmic contact imposes local neutrality, $2n_i\sinh u=C$. An insulating boundary imposes $\partial u/\partial\nu=0$, where $\nu$ is the outward normal. Either type may be absent.

Define

$$a=\operatorname{asinh}\frac{C_{\min}}{2n_i},\qquad b=\operatorname{asinh}\frac{C_{\max}}{2n_i},\qquad \kappa=\frac{\varepsilon kT}{q^2}.$$

Since asinh increases, the contact values lie in $[a,b]$. They are taken to be the boundary values of some function $w\in H^1(\Omega)$ with $a\le w\le b$. Here $H^1$ is the space of square-integrable functions with square-integrable gradient.

Poisson's equation $\varepsilon\Delta\psi=-q(p-n+C)$, multiplied by $1/q$ and written in $u$, becomes

$$\kappa\,\Delta u=2n_i\sinh u-C. \tag{1}$$

A *weak solution* is a bounded $u\in H^1$ with the contact values of $w$ that satisfies

$$\int_\Omega\left[\kappa\nabla u\cdot\nabla\varphi+(2n_i\sinh u-C)\varphi\right]dV=0 \tag{2}$$

for every bounded $\varphi\in H^1$ that vanishes on the contacts. Integration by parts shows that (2) expresses (1) together with the insulating condition.

## Step 1: the functional

On the set $K$ of functions in $H^1$ with the contact values of $w$, let

$$J[u]=\int_\Omega\left[\frac{\kappa}{2}|\nabla u|^2+f(u)\right]dV,\qquad f(u)=2n_i\cosh u-Cu. \tag{3}$$

At each point $f'(u)=2n_i\sinh u-C$ and $f''(u)=2n_i\cosh u>0$. Hence $f$ has its minimum at the local neutral value $\operatorname{asinh}(C/2n_i)$. Because $C$ is bounded, these minima are bounded below, so $J$ is bounded below. It may be $+\infty$ for some unbounded $u$, but $J[w]$ is finite.

## Step 2: cutting off at the bounds lowers $J$

For $u\in K$ let $\bar u=\min(\max(u,a),b)$. The contact values lie in $[a,b]$, so $\bar u\in K$. The gradient of $\bar u$ equals $\nabla u$ where $a<u<b$ and vanishes elsewhere, so the gradient term does not grow.

Where $u>b$, every $s$ between $b$ and $u$ obeys

$$f'(s)=2n_i\sinh s-C>2n_i\sinh b-C=C_{\max}-C\ge0,$$

hence $f(u)>f(b)$. Where $u<a$, the same argument with $f'(s)<C_{\min}-C\le0$ gives $f(u)>f(a)$. Therefore

$$J[\bar u]\le J[u], \tag{4}$$

and for finite $J[u]$ the inequality is strict unless $a\le u\le b$ almost everywhere.

## Step 3: a minimiser exists and solves Poisson's equation

Take a sequence in $K$ along which $J$ tends to its infimum. By (4) each member may be replaced by its cut-off version, so all members lie in $[a,b]$. Their gradients are bounded in $L^2$, because $J$ is bounded along the sequence and $f$ is bounded below.

By Rellich's theorem a subsequence converges weakly in $H^1$ and pointwise almost everywhere to some $u$. The members of $K$ with values in $[a,b]$ form a closed convex set, which is weakly closed, so $u$ belongs to it. The gradient term is weakly lower semicontinuous, and the integral of $f$ converges by dominated convergence. Hence $u$ minimises $J$.

For a bounded $\varphi$ that vanishes on the contacts, $J[u+t\varphi]$ is minimal at $t=0$. Since $u$ and $\varphi$ are bounded, the derivative may be taken under the integral. Setting it to zero gives (2), so $u$ is a weak solution.

## Step 4: uniqueness

Let $u$ now be any weak solution and $v$ any bounded member of $K$. Put $\varphi=v-u$. Expanding the square gives

$$J[v]-J[u]=\int_\Omega\left[\kappa\nabla u\cdot\nabla\varphi+\frac{\kappa}{2}|\nabla\varphi|^2+2n_i(\cosh v-\cosh u)-C\varphi\right]dV.$$

Subtracting (2) removes the terms with $\nabla u$ and $C$:

$$J[v]-J[u]=\int_\Omega\left[\frac{\kappa}{2}|\nabla\varphi|^2+2n_i\left(\cosh v-\cosh u-\varphi\sinh u\right)\right]dV. \tag{5}$$

Taylor's formula with integral remainder, and $\cosh s\ge1$, give

$$\cosh v-\cosh u-(v-u)\sinh u=\int_u^v(v-s)\cosh s\,ds\ge\frac{(v-u)^2}{2}.$$

Consequently

$$J[v]-J[u]\ge\int_\Omega\left[\frac{\kappa}{2}|\nabla(v-u)|^2+n_i(v-u)^2\right]dV. \tag{6}$$

The right side is positive unless $v=u$ almost everywhere. For an unbounded $v\in K$ with finite $J[v]$, (4) is strict and (6) applies to $\bar v$, so $J[u]\le J[\bar v]<J[v]$. Every weak solution is thus the unique minimiser, and there is one weak solution. The term $n_i(v-u)^2$ secures this even when all boundaries are insulating.

## Step 5: bounds on potential and densities

The minimiser found in Step 3 lies in $[a,b]$. By uniqueness this is the equilibrium potential:

$$\boxed{\operatorname{asinh}\frac{C_{\min}}{2n_i}\le u\le\operatorname{asinh}\frac{C_{\max}}{2n_i}} \tag{7}$$

Using $e^{\operatorname{asinh}y}=y+\sqrt{1+y^2}$, the carrier densities obey

$$n\le\frac{C_{\max}}{2}+\sqrt{\frac{C_{\max}^2}{4}+n_i^2},\qquad p\le-\frac{C_{\min}}{2}+\sqrt{\frac{C_{\min}^2}{4}+n_i^2}. \tag{8}$$

The right sides are the neutral densities at $C_{\max}$ and $C_{\min}$, since they solve $n-p=C$ with $np=n_i^2$. No majority density exceeds its largest neutral value.

## Illustration: a thin donor spike in silicon

A silicon bar occupies $|x|\le L$ and has insulating ends and sides. Its donor doping is $C_{\max}=$ 10¹⁸ cm$^{-3}$ for $|x|<h$ and $C_{\min}=$ 10¹⁵ cm$^{-3}$ elsewhere. The temperature is 300 K, the relative permittivity is 11.7 (300 K, compiled value, Ioffe Institute), and $n_i=$ 10¹⁰ cm$^{-3}$ is assumed.

**Bounds.** Equation (7) gives 11.51 $\le u\le$ 18.42. The potential difference within the bar is therefore at most $(kT/q)(b-a)=$ 179 mV. Equation (8) gives $n\le$ 1.00 × 10¹⁸ cm$^{-3}$ and $p\le$ 1.00 × 10⁵ cm$^{-3}$.

**A solution to compare.** Assume an electron density of 2 × 10¹⁷ cm$^{-3}$ at the centre and 1.1 × 10¹⁵ cm$^{-3}$ at the ends, and let $h$ and $L$ follow. The corresponding potentials $u_0=\ln(n(0)/n_i)$ and $u_L=\ln(n(L)/n_i)$ satisfy $a<u_L<u_0<b$.

Seek an even function $u(x)$ that falls from the centre to the ends. Multiplying (1) by $u'$ and integrating, with $u'=0$ at $x=0$ and $x=L$, gives $\frac{\kappa}{2}u'^2=F_1(u)$ in the spike and $\frac{\kappa}{2}u'^2=F_2(u)$ outside, where

$$F_1=2n_i(\cosh u-\cosh u_0)+C_{\max}(u_0-u),$$

$$F_2=2n_i(\cosh u-\cosh u_L)-C_{\min}(u-u_L).$$

$F_1$ decreases with $u$ below $b$, so it is positive for $u<u_0$. $F_2$ increases above $a$, so it is positive for $u>u_L$. Continuity of $u$ and $u'$ at $x=h$ requires $F_1=F_2$ there, which gives

$$u_h=\frac{C_{\max}u_0-C_{\min}u_L-2n_i(\cosh u_0-\cosh u_L)}{C_{\max}-C_{\min}}.$$

This value is 16.62, between $u_L=$ 11.61 and $u_0=$ 16.81. Integrating $dx=-du/|u'|$ yields

$$h=\int_{u_h}^{u_0}\sqrt{\frac{\kappa}{2F_1}}\,du,\qquad L-h=\int_{u_L}^{u_h}\sqrt{\frac{\kappa}{2F_2}}\,du.$$

Both integrals converge, because $F_1$ and $F_2$ vanish linearly at $u_0$ and $u_L$. The substitutions $u=u_0-s^2$ and $u=u_L+s^2$ remove the endpoint singularities. The results are a spike thickness $2h=$ 5.67 nm and a bar length $2L=$ 1000 nm.

The constructed $u(x)$ satisfies (1) on both sides of each doping step, has a continuous slope, and meets the insulating conditions. It is a weak solution, so by Step 4 it is the equilibrium potential of this bar.

In this model the highest electron density is 0.200 times the bound, and the potential difference from centre to end is 135 mV, below the 179 mV allowed by (7).